# Reflectance Anisotropy of a Thin Surface Layer at Normal Incidence: a numerical check

```python
"""Normal-incidence reflectance anisotropy of one thin anisotropic layer.

Result under test, for time factor exp(-i omega t):
  dr/r = 2(r_x-r_y)/(r_x+r_y) = -4 pi i n_a (d/lambda)(eps_x-eps_y)/(eps_s-eps_a)
to first order in d/lambda, with the second-order term and the consequences
for the intensity anisotropy dR/R = 2(R_x-R_y)/(R_x+R_y).
d: layer thickness; lambda: vacuum wavelength; eps_x, eps_y: in-plane
dielectric constants of the layer; eps_s: substrate; eps_a = n_a^2: ambient.
The reference values come from solving the boundary conditions for the fields,
or from integrating the wave equation through a graded layer.
"""
import numpy as np
from scipy.integrate import solve_ivp


def reflect(eps_layer, eps_s, eps_a, thickness, wavelength):
    """Solve the four field-matching equations; return the amplitude r."""
    q = 2 * np.pi * thickness / wavelength
    na, nl, ns = [np.sqrt(complex(e)) for e in (eps_a, eps_layer, eps_s)]
    p = np.exp(1j * nl * q)
    # unknowns: reflected, forward in layer, backward in layer, transmitted
    matrix = np.array([[1, -1, -1, 0],
                       [-na, -nl, nl, 0],
                       [0, p, 1 / p, -1],
                       [0, nl * p, -nl / p, -ns]], dtype=complex)
    return np.linalg.solve(matrix, np.array([-1, -na, 0, 0], dtype=complex))[0]


def reflect_graded(profile, eps_s, eps_a, thickness, wavelength):
    """Integrate the wave equation from substrate to top; s = z/thickness."""
    q = 2 * np.pi * thickness / wavelength

    def slope(s, fields):
        return [1j * q * fields[1], 1j * q * profile(s) * fields[0]]

    start = np.array([1, np.sqrt(complex(eps_s))], dtype=complex)
    sol = solve_ivp(slope, (1, 0), start, method="DOP853",
                    rtol=1e-12, atol=1e-14)
    electric, magnetic = sol.y[:, -1]
    na = np.sqrt(complex(eps_a))
    return (na * electric - magnetic) / (na * electric + magnetic)


def contrast(a, b):
    return 2 * (a - b) / (a + b)


def full_amplitude(ex, ey, es, ea, d, lam):
    return contrast(reflect(ex, es, ea, d, lam), reflect(ey, es, ea, d, lam))


def full_intensity(ex, ey, es, ea, d, lam):
    return contrast(abs(reflect(ex, es, ea, d, lam))**2,
                    abs(reflect(ey, es, ea, d, lam))**2)


def first_order(ex, ey, es, ea, d, lam):
    return -4j * np.pi * np.sqrt(ea) * d / lam * (ex - ey) / (es - ea)


def second_to_first(ex, ey, es, ea, d, lam):
    q = 2 * np.pi * d / lam
    return 1j * np.sqrt(complex(es)) * q * (ex + ey - es - ea) / (es - ea)


# Absorbing model
lam, d = 500.0, 0.5
ea, es, ex, ey = 1.0, 16 + 4j, 12 + 6j, 10 + 4j
model = (ex, ey, es, ea)
exact = full_amplitude(*model, d, lam)
estimate = first_order(*model, d, lam)
ratio21 = second_to_first(*model, d, lam)
exact_R = full_intensity(*model, d, lam)
estimate_R = 8 * np.pi * np.sqrt(ea) * d / lam * ((ex - ey) / (es - ea)).imag

assert abs(estimate / exact - 1) < 0.03     # second-order term left out
assert abs(estimate_R / exact_R - 1) < 0.05  # second-order term left out


# Remainder beyond second order must be cubic in thickness
def remainder(thickness, ambient):
    args = (ex, ey, es, ambient, thickness, lam)
    return abs(full_amplitude(*args)
               - first_order(*args) * (1 + second_to_first(*args)))


cubic_factor = remainder(0.2, ea) / remainder(0.1, ea)
cubic_factor_dense = remainder(0.2, 2.25) / remainder(0.1, 2.25)
assert abs(cubic_factor - 8) < 0.5
assert abs(cubic_factor_dense - 8) < 0.5

# Thickness and wavelength scaling at fixed dielectric constants
slope_d = np.log10(abs(exact / full_amplitude(*model, d / 10, lam)))
wave_ratio = abs(exact / full_amplitude(*model, d, 2 * lam))
assert abs(slope_d - 1) < 0.01
assert abs(wave_ratio - 2) < 0.03

# Single-polarization expansion of ln r, checked for the x polarization
q = 2 * np.pi * d / lam
r_bare = (1 - np.sqrt(es)) / (1 + np.sqrt(es))
log_full = np.log(reflect(ex, es, ea, d, lam) / r_bare)
log_series = (-2j * q * (ex - es) / (es - ea)
              + 2 * np.sqrt(es) * q**2 * (ex - es) * (ex - ea) / (es - ea)**2)
assert abs(log_full - log_series) < 0.01 * abs(log_full)


# Graded layer with the same thickness-averaged anisotropy
def graded_x(s):
    return ey + 2 * (ex - ey) * (1 - s)


def graded_amplitude(thickness):
    return contrast(reflect_graded(graded_x, es, ea, thickness, lam),
                    reflect_graded(lambda s: ey, es, ea, thickness, lam))


graded = graded_amplitude(d)
graded_dev = abs(graded / estimate - 1)
graded_dev_thin = abs(graded_amplitude(d / 10)
                      / first_order(*model, d / 10, lam) - 1)
assert graded_dev < 0.05
assert abs(graded_dev / graded_dev_thin - 10) < 1

# Transparent model: intensity signal starts at second order
ts, tx, ty = 12.0, 10.0, 8.0
clear = (tx, ty, ts, ea)
clear_amp = full_amplitude(*clear, d, lam)
clear_amp_est = first_order(*clear, d, lam)
clear_R = full_intensity(*clear, d, lam)
clear_R_est = (16 * np.pi**2 * np.sqrt(ea * ts) * (d / lam)**2
               * (tx - ty) * (tx + ty - ts - ea) / (ts - ea)**2)
slope_clear = np.log10(clear_R / full_intensity(*clear, d / 10, lam))
assert abs(clear_amp / clear_amp_est - 1) < 0.03
assert abs(clear_R / clear_R_est - 1) < 0.01
assert abs(slope_clear - 2) < 0.01

# Resonant anisotropy: the spectrum does not follow 1/lambda
lam_res, strength, damping = 500.0, 0.4, 0.2


def resonant_difference(wavelength):
    u = lam_res / wavelength
    return strength / (1 - u**2 - 1j * damping * u)


def resonant_amplitude(wavelength):
    return abs(full_amplitude(ey + resonant_difference(wavelength), ey,
                              es, ea, d, wavelength))


res_ratio = resonant_amplitude(500.0) / resonant_amplitude(1000.0)
res_ratio_est = 2 * abs(resonant_difference(500.0) / resonant_difference(1000.0))
assert abs(res_ratio / res_ratio_est - 1) < 0.03
assert res_ratio > 3

print("ABSORBING MODEL (dimensionless unless a unit is given)")
print(f"thickness d = {d} nm, wavelength = {lam} nm")
print(f"eps_a = {ea}, eps_s = {es}")
print(f"eps_x = {ex}, eps_y = {ey}")
print(f"d/lambda = {d / lam:.4e}")
print(f"4 pi d/lambda = {4 * np.pi * d / lam:.5f}")
print(f"(eps_x-eps_y)/(eps_s-eps_a) = {(ex - ey) / (es - ea):.5f}")
print(f"its modulus = {abs((ex - ey) / (es - ea)):.5f}")
print(f"n_s = {np.sqrt(es):.5f}")
print(f"r_x full = {reflect(ex, es, ea, d, lam):.6f}")
print(f"r_y full = {reflect(ey, es, ea, d, lam):.6f}")
print(f"dr/r estimate = {estimate:.4e}")
print(f"dr/r full     = {exact:.4e}")
print(f"|dr/r| estimate = {abs(estimate):.4e}, full = {abs(exact):.4e}")
print(f"dR/R estimate = {estimate_R:.4e}, full = {exact_R:.4e}")
print(f"second/first order term = {ratio21:.5f}")
print(f"modulus of that ratio = {abs(ratio21):.5f}")
print(f"log-log slope of |dr/r| in d, 0.05 to 0.5 nm = {slope_d:.4f}")
print(f"|dr/r| at 500 nm over 1000 nm, fixed eps = {wave_ratio:.4f}")
print(f"remainder factor on doubling d: n_a=1: {cubic_factor:.3f}, "
      f"n_a=1.5: {cubic_factor_dense:.3f}")
print("THICKNESS SERIES: d/nm, |dr/r| estimate, full, complex rel. error")
for t in (0.5, 1.0, 2.0, 5.0, 10.0, 20.0):
    f, g = first_order(*model, t, lam), full_amplitude(*model, t, lam)
    print(f"{t:5.1f}  {abs(f):.4e}  {abs(g):.4e}  {abs(f / g - 1):.4f}")
print("GRADED LAYER, same average anisotropy, d = 0.5 nm")
print(f"dr/r full = {graded:.4e}")
print(f"rel. deviation from estimate: 0.5 nm: {graded_dev:.5f}, "
      f"0.05 nm: {graded_dev_thin:.5f}")
print("TRANSPARENT MODEL, same d and wavelength")
print(f"eps_s = {ts}, eps_x = {tx}, eps_y = {ty}")
print(f"|dr/r| estimate = {abs(clear_amp_est):.4e}, full = {abs(clear_amp):.4e}")
print(f"dR/R second order = {clear_R_est:.4e}, full = {clear_R:.4e}")
print(f"log-log slope of dR/R in d = {slope_clear:.4f}")
print("RESONANT ANISOTROPY, d = 0.5 nm, eps_y and eps_s as in first model")
print(f"resonance = {lam_res} nm, strength = {strength}, damping = {damping}")
print(f"eps_x-eps_y at 500 nm = {resonant_difference(500.0):.4f}")
print(f"eps_x-eps_y at 1000 nm = {resonant_difference(1000.0):.4f}")
print(f"|dr/r| at 500 nm over 1000 nm: estimate = {res_ratio_est:.3f}, "
      f"full = {res_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
ABSORBING MODEL (dimensionless unless a unit is given)
thickness d = 0.5 nm, wavelength = 500.0 nm
eps_a = 1.0, eps_s = (16+4j)
eps_x = (12+6j), eps_y = (10+4j)
d/lambda = 1.0000e-03
4 pi d/lambda = 0.01257
(eps_x-eps_y)/(eps_s-eps_a) = 0.15768+0.09129j
its modulus = 0.18220
n_s = 4.03066+0.49620j
r_x full = -0.607573-0.040589j
r_y full = -0.606791-0.041728j
dr/r estimate = 1.1471e-03-1.9814e-03j
dr/r full     = 1.1559e-03-1.9538e-03j
|dr/r| estimate = 2.2895e-03, full = 2.2701e-03
dR/R estimate = 2.2943e-03, full = 2.3119e-03
second/first order term = -0.00864+0.00950j
modulus of that ratio = 0.01284
log-log slope of |dr/r| in d, 0.05 to 0.5 nm = 0.9967
|dr/r| at 500 nm over 1000 nm, fixed eps = 1.9916
remainder factor on doubling d: n_a=1: 7.970, n_a=1.5: 7.971
THICKNESS SERIES: d/nm, |dr/r| estimate, full, complex rel. error
  0.5  2.2895e-03  2.2701e-03  0.0128
  1.0  4.5791e-03  4.5028e-03  0.0254
  2.0  9.1581e-03  8.8641e-03  0.0504
  5.0  2.2895e-02  2.1246e-02  0.1230
 10.0  4.5791e-02  4.0237e-02  0.2395
 20.0  9.1581e-02  7.4894e-02  0.4888
GRADED LAYER, same average anisotropy, d = 0.5 nm
dr/r full = 1.1407e-03-1.9657e-03j
rel. deviation from estimate: 0.5 nm: 0.00743, 0.05 nm: 0.00076
TRANSPARENT MODEL, same d and wavelength
eps_s = 12.0, eps_x = 10.0, eps_y = 8.0
|dr/r| estimate = 2.2848e-03, full = 2.2849e-03
dR/R second order = 4.5209e-05, full = 4.5215e-05
log-log slope of dR/R in d = 2.0001
RESONANT ANISOTROPY, d = 0.5 nm, eps_y and eps_s as in first model
resonance = 500.0 nm, strength = 0.4, damping = 0.2
eps_x-eps_y at 500 nm = -0.0000+2.0000j
eps_x-eps_y at 1000 nm = 0.5240+0.0699j
|dr/r| at 500 nm over 1000 nm: estimate = 7.566, full = 7.521
tests ok
```
